# Extinction coefficient from the decaying reflectance fringes of a growing film: a program that tests the result

```python
# RESULT UNDER TEST
# The reflectance fringes of a growing film (index n - i k, thickness d), seen at
# normal incidence with vacuum wavelength lam, have an amplitude proportional to
# exp(-4 pi k d / lam) about the settled level |r01|^2, to first order in the
# wave returned by the substrate.  The fringe envelope therefore yields k.
# Symbols: r01, r12 = field reflection coefficients vacuum/film, film/substrate;
# z = r12 exp(-4 pi i (n - i k) d / lam) = returned wave; time factor exp(+i w t).
# Lengths are in nm unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

lam = 3000.0
n_film, k_film, n_sub = 4.0, 0.12, 3.3
d_end = 4000.0
growth_rate = 0.3          # nm/s
temperature = 670.0        # K
k0 = 2 * np.pi / lam
N_film = n_film - 1j * k_film


def add_layer(Y, N, d):
    """Admittance seen at the top of a layer lying on a load of admittance Y."""
    delta = k0 * N * d
    return ((Y * np.cos(delta) + 1j * N * np.sin(delta))
            / (np.cos(delta) + 1j * Y / N * np.sin(delta)))


def field_reflection(d, N=N_film, load=n_sub):
    Y = add_layer(load, N, d)
    return (1 - Y) / (1 + Y)


def interface_coefficients(N, load=n_sub):
    return (1 - N) / (1 + N), (N - load) / (N + load)


def turning_points(d, R):
    """Maxima and minima of a sampled curve, refined by a parabola."""
    slope = np.diff(R)
    i = np.where(slope[:-1] * slope[1:] < 0)[0] + 1
    h = d[1] - d[0]
    first = (R[i + 1] - R[i - 1]) / 2
    second = R[i + 1] - 2 * R[i] + R[i - 1]
    return d[i] - h * first / second, R[i] - first**2 / (2 * second)


def swings(R_turn):
    """Distance of each inner turning value from the mean of its neighbours."""
    return np.abs(R_turn[1:-1] - (R_turn[:-2] + R_turn[2:]) / 2)


def extract(d_turn, R_turn):
    """k from the thickness scale, and k/n from counting turning points only."""
    log_s = np.log(swings(R_turn))
    k_thickness = -np.polyfit(d_turn[1:-1], log_s, 1)[0] * lam / (4 * np.pi)
    k_over_n = -np.polyfit(np.arange(len(log_s)), log_s, 1)[0] / np.pi
    return k_thickness, k_over_n


# --- Reflection coefficient against direct integration of the wave equation
def wave_equation_reflection(d):
    def rhs(x, y):
        return [y[1], -(k0 * N_film)**2 * y[0]]
    start = np.array([1.0 + 0j, -1j * k0 * n_sub])
    sol = solve_ivp(rhs, (d, 0.0), start, method="DOP853", rtol=1e-10, atol=1e-13)
    E, dE = sol.y[:, -1]
    return (E + dE / (1j * k0)) / (E - dE / (1j * k0))


r01, r12 = interface_coefficients(N_film)
for d_test in (130.0, 900.0, 2750.0):
    r_ode = wave_equation_reflection(d_test)
    z_test = r12 * np.exp(-2j * k0 * N_film * d_test)
    assert abs(r_ode - field_reflection(d_test)) < 1e-7
    assert abs(r_ode - (r01 + z_test) / (1 + r01 * z_test)) < 1e-7

# --- First-order fringe law: the remainder must be of second order in |z|,
#     for weak and also for fairly strong absorption
d_scan = np.arange(0.0, 3000.0, 2.0)
for k_test in (k_film, 0.6):
    N = n_film - 1j * k_test
    a, b = interface_coefficients(N)
    phase_only = np.exp(-2j * k0 * n_film * d_scan)
    decay = np.exp(-4 * np.pi * k_test * d_scan / lam)
    first_order = abs(a)**2 + 2 * np.real(np.conj(a) * (1 - a**2) * b * phase_only) * decay
    R_full = np.abs(field_reflection(d_scan, N))**2
    assert np.all(np.abs(R_full - first_order) < 1.2 * (abs(b) * decay)**2 + 1e-14)

# --- Mean level at fixed returned strength: excess quadratic in |z|
phases = np.exp(2j * np.pi * np.arange(256) / 256)
for q in (0.02, abs(r12), 0.4):
    mean_R = np.mean(np.abs((r01 + q * phases) / (1 + r01 * q * phases))**2)
    excess = abs(1 - r01**2)**2 * q**2 / (1 - abs(r01)**2 * q**2)
    assert abs(mean_R - abs(r01)**2 - excess) < 1e-12

# --- Turning points are displaced from envelope contact by the angle atan(k/n)
d_thick = np.arange(6000.0, 8000.0, 1.0)
d_late = turning_points(d_thick, np.abs(field_reflection(d_thick))**2)[0][-1]
cross = np.conj(r01) * (1 - r01**2) * r12 * np.exp(-2j * k0 * N_film * d_late)
angle = (np.angle(cross) + np.pi / 2) % np.pi - np.pi / 2
assert abs(angle / np.arctan(k_film / n_film) - 1) < 0.02

# --- Worked record and extraction of k, k/n, n and growth rate
d = np.arange(20.0, d_end, 1.0)
R = np.abs(field_reflection(d))**2
d_turn, R_turn = turning_points(d, R)
S = swings(R_turn)
k_thickness, k_over_n = extract(d_turn, R_turn)
R_settled = (R_turn[-3] + 2 * R_turn[-2] + R_turn[-1]) / 4


def index_from_level(level):
    return (1 + np.sqrt(level)) / (1 - np.sqrt(level))


n_level = index_from_level(R_settled)
k_count = n_level * k_over_n
half_spacing = np.mean(np.diff(d_turn))
half_time = half_spacing / growth_rate
rate_found = lam / (4 * n_level * half_time)
k_two_points = lam / (4 * np.pi * (d_turn[-2] - d_turn[1])) * np.log(S[0] / S[-1])
assert abs(k_thickness / k_film - 1) < 0.01
assert abs(k_two_points / k_film - 1) < 0.01
assert abs(k_count / k_film - 1) < 0.01
assert abs(half_spacing / (lam / (4 * n_film)) - 1) < 0.01
assert abs(rate_found / growth_rate - 1) < 0.01

# --- A fixed absorbing layer buried under the film leaves the slope unchanged
buried = add_layer(n_sub, 3.6 - 1.0j, 80.0)
d_b = np.arange(2000.0, 6000.0, 1.0)
k_buried = extract(*turning_points(d_b, np.abs(field_reflection(d_b, load=buried))**2))[0]
assert abs(k_buried / k_film - 1) < 0.01

# --- Laterally wide roughness, variance growing in proportion to thickness: false k
x, w = np.polynomial.hermite_e.hermegauss(15)
w = w / w.sum()
sigma_end = 20.0
sigma = sigma_end * np.sqrt(d / d_end)
r_rough = sum(wi * np.exp(2j * k0 * sigma * xi) * field_reflection(d + sigma * xi)
              for xi, wi in zip(x, w))
k_rough = extract(*turning_points(d, np.abs(r_rough)**2))[0]
false_k = (lam / (4 * np.pi)) * 2 * (k0 * sigma_end)**2 * (1 + (n_film - 1)**2) / d_end
assert abs((k_rough - k_thickness) / false_k - 1) < 0.05

# --- Thickness spread inside the probed spot: intensities are averaged
spread = 0.005
R_spread = sum(wi * np.abs(field_reflection(d * (1 + spread * xi)))**2
               for xi, wi in zip(x, w))
d_s, R_s = turning_points(d, R_spread)
assert len(d_s) == len(d_turn)
k_spread = extract(d_s, R_s)[0]
loss_seen = np.log(S[-1] / swings(R_s)[-1])
loss_formula = 0.5 * (4 * np.pi * n_film * spread * d_turn[-2] / lam)**2
assert abs(loss_seen / loss_formula - 1) < 0.05

# --- Reading noise on the turning values
rng = np.random.default_rng(7)
noise = 5e-4
k_noisy = [extract(d_turn, R_turn + noise * rng.standard_normal(len(R_turn)))[0]
           for _ in range(1000)]

# --- Tilt of the probe beam: decay constant of the refracted wave
tilt_deg = 5.0
k_tilt = -np.imag(np.sqrt(N_film**2 - np.sin(np.radians(tilt_deg))**2))

# --- Free carriers at growth temperature: Drude term added to the permittivity.
#     Band filling is left out; in a hot narrow-gap film it can change k by more,
#     and in the opposite direction
carriers_cm3, mass_ratio, mobility_cm2 = 1e18, 0.03, 1e4
mass = mass_ratio * const.m_e
tau = mobility_cm2 * 1e-4 * mass / const.e
omega = 2 * np.pi * const.c / (lam * 1e-9)
plasma_sq = carriers_cm3 * 1e6 * const.e**2 / (const.epsilon_0 * mass)
N_carriers = np.sqrt(N_film**2 - plasma_sq / (omega * (omega - 1j / tau)))

# --- Thermal emission into the detector: black-body upper limit at the film
#     temperature, valid if nothing hotter (such as a heater behind a transparent
#     substrate) is in view
lam_m, band_nm, spot_mm, solid_angle, laser_mW = lam * 1e-9, 10.0, 2.0, 1e-3, 1.0
radiance = (2 * const.h * const.c**2 / lam_m**5
            / np.expm1(const.h * const.c / (lam_m * const.k * temperature)))
thermal_W = radiance * band_nm * 1e-9 * np.pi * (spot_mm * 1e-3 / 2)**2 * solid_angle
thermal_ratio = thermal_W / (laser_mW * 1e-3 * R_settled)

alpha_nm = 4 * np.pi * k_film / lam
print(f"input: wavelength {lam:.0f} nm, final thickness {d_end:.0f} nm")
print(f"input: film n {n_film:.2f}, k {k_film:.3f}; substrate n {n_sub:.2f}")
print(f"input: growth rate {growth_rate:.2f} nm/s, temperature {temperature:.0f} K")
print(f"absorption coefficient 4 pi k/lam: {alpha_nm * 1e7:.0f} 1/cm")
print(f"thickness for fringe decay by e: {1 / alpha_nm:.1f} nm")
print(f"fringes per e-fold n/(2 pi k): {n_film / (2 * np.pi * k_film):.2f}")
print(f"|r01| {abs(r01):.4f}, |r12| {abs(r12):.4f}, |r01|^2 {abs(r01)**2:.5f}")
print(f"first-order fringe amplitude at d=0: {2*abs(r01)*abs(1-r01**2)*abs(r12):.5f}")
print(f"fringe decay factor at final thickness: {np.exp(-alpha_nm * d_end):.4f}")
print(f"number of turning points found: {len(d_turn)}")
print("turning point no., thickness (nm), R, swing S, ln S:")
for j in sorted(set(list(range(1, len(d_turn) - 1, 3)) + [len(d_turn) - 2])):
    print(f"  {j + 1:2d}  {d_turn[j]:8.2f}  {R_turn[j]:.5f}  {S[j-1]:.5f}  {np.log(S[j-1]):.4f}")
print(f"k from first and last swing: {k_two_points:.5f}")
print(f"k from line through all ln S against thickness: {k_thickness:.5f}")
print(f"k/n from counting turning points: {k_over_n:.5f}")
print(f"settled reflectance from last three turning points: {R_settled:.5f}")
print(f"n from settled reflectance: {n_level:.4f}")
print(f"k from counting and settled reflectance: {k_count:.5f}")
print(f"mean turning-point spacing: {half_spacing:.2f} nm, {half_time:.1f} s")
print(f"growth rate recovered without thickness scale: {rate_found:.4f} nm/s")
print(f"turning-point displacement atan(k/n): {np.arctan(k_film/n_film):.4f} rad, "
      f"{np.arctan(k_film/n_film) / (2*k0*n_film):.2f} nm")
print(f"k with fixed buried absorbing layer (80 nm, 3.6-1.0i): {k_buried:.5f}")
print(f"reading noise {noise:.1e} in R: standard deviation of k {np.std(k_noisy):.5f}")
print(f"laterally wide roughness, growing to {sigma_end:.0f} nm rms: apparent k {k_rough:.5f}")
print(f"  false k by formula {false_k:.5f}, seen {k_rough - k_thickness:.5f}")
print(f"thickness spread {100*spread:.1f} % rms in spot: apparent k {k_spread:.5f}")
print(f"  loss in ln S at last swing: seen {loss_seen:.4f}, formula {loss_formula:.4f}")
print(f"tilt {tilt_deg:.0f} deg: relative change of the decay constant {100*(k_tilt/k_film-1):.3f} %")
print(f"carrier inputs: {carriers_cm3:.0e} 1/cm3, mass {mass_ratio} m_e, "
      f"mobility {mobility_cm2:.0f} cm2/Vs")
print(f"free carriers, Drude term only: change of n {N_carriers.real - n_film:.4f}, "
      f"change of k {-N_carriers.imag - k_film:.5f}")
print(f"thermal inputs: band {band_nm:.0f} nm, spot {spot_mm:.0f} mm diameter, "
      f"{solid_angle:.0e} sr, laser {laser_mW:.0f} mW")
print(f"thermal light / reflected laser light, upper limit if nothing hotter than the film is in view: {thermal_ratio:.1e}")
print(f"reflectance scale 1 % too high: n shifts by "
      f"{index_from_level(1.01 * R_settled) - n_level:.4f}")
print("every check passed")
```

Running it gives:

```
input: wavelength 3000 nm, final thickness 4000 nm
input: film n 4.00, k 0.120; substrate n 3.30
input: growth rate 0.30 nm/s, temperature 670 K
absorption coefficient 4 pi k/lam: 5027 1/cm
thickness for fringe decay by e: 1989.4 nm
fringes per e-fold n/(2 pi k): 5.31
|r01| 0.6003, |r12| 0.0973, |r01|^2 0.36037
first-order fringe amplitude at d=0: 0.07474
fringe decay factor at final thickness: 0.1339
number of turning points found: 21
turning point no., thickness (nm), R, swing S, ln S:
   2    366.13  0.29801  0.12433  -2.0848
   5    928.56  0.40697  0.09379  -2.3667
   8   1491.11  0.32498  0.07072  -2.6490
  11   2053.57  0.38691  0.05332  -2.9314
  14   2616.10  0.34028  0.04019  -3.2141
  17   3178.58  0.37546  0.03030  -3.4967
  20   3741.09  0.34896  0.02284  -3.7794
k from first and last swing: 0.11987
k from line through all ln S against thickness: 0.11989
k/n from counting turning points: 0.02997
settled reflectance from last three turning points: 0.36038
n from settled reflectance: 4.0040
k from counting and settled reflectance: 0.12001
mean turning-point spacing: 187.50 nm, 625.0 s
growth rate recovered without thickness scale: 0.2997 nm/s
turning-point displacement atan(k/n): 0.0300 rad, 1.79 nm
k with fixed buried absorbing layer (80 nm, 3.6-1.0i): 0.11999
reading noise 5.0e-04 in R: standard deviation of k 0.00135
laterally wide roughness, growing to 20 nm rms: apparent k 0.12198
  false k by formula 0.00209, seen 0.00209
thickness spread 0.5 % rms in spot: apparent k 0.12331
  loss in ln S at last swing: seen 0.0490, formula 0.0491
tilt 5 deg: relative change of the decay constant 0.024 %
carrier inputs: 1e+18 1/cm3, mass 0.03 m_e, mobility 10000 cm2/Vs
free carriers, Drude term only: change of n -0.0337, change of k 0.00134
thermal inputs: band 10 nm, spot 2 mm diameter, 1e-03 sr, laser 1 mW
thermal light / reflected laser light, upper limit if nothing hotter than the film is in view: 3.3e-05
reflectance scale 1 % too high: n shifts by 0.0378
every check passed
```
